# Uniform current density does not imply uniform atomic flux: test program

```python
"""Flux divergence in electromigration at uniform current density.

Result under test: for drift velocity v = D(T) F / (k T), D = D0 exp(-Ea/kT),
and a force F that is the same everywhere,
    dv/dx = v * S * dT/dx,   S = Ea/(k T^2) - 1/T.
x points along the electron flow (cathode end at x = -L/2), v is the atomic
flux times the atomic volume, F = |Z*| e rho j, and k is in eV/K.
Lengths are in m, energies in eV, forces in eV/m, unless a name says otherwise.
The line is Joule heated, with both ends held at the substrate temperature.
All material parameters are rough typical values for an aluminium-type film.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded

k = constants.k / constants.e
e = constants.e

# Inputs
current = 2.0e10            # A/m^2
length, width = 100e-6, 5e-6
thickness, oxide = 0.5e-6, 1.0e-6
kappa_metal, kappa_oxide, kappa_substrate = 200.0, 1.3, 90.0  # W/(m K)
T_end = 473.0
resistivity = 5.0e-8        # ohm m
charge_number = 5.0         # |Z*|
Ea = 0.60
D0 = 3.0e-10                # m^2/s, effective value for the film
hop = 0.286e-9
atom_volume = 1.66e-29      # m^3
resist_coeff = 0.0023       # 1/K, relative slope of resistivity near T_end
heat_of_transport = 0.10    # eV, used only to size thermomigration
modulus = 50e9              # Pa, effective modulus of a confined line

force = charge_number * resistivity * current
healing = np.sqrt(kappa_metal * thickness * oxide / kappa_oxide)
rise_long = resistivity * current**2 * healing**2 / kappa_metal
half = length / 2


def temperature(x):
    return T_end + rise_long * (1 - np.cosh(x / healing) / np.cosh(half / healing))


def slope(x):
    return -rise_long * np.sinh(x / healing) / (healing * np.cosh(half / healing))


def diffusivity(T, energy=Ea):
    return D0 * np.exp(-energy / (k * T))


def drift(T, pull=force, energy=Ea):
    return diffusivity(T, energy) * pull / (k * T)


def sensitivity(T, energy=Ea):
    return energy / (k * T**2) - 1 / T


def divergence(x, pull=force, energy=Ea):
    T = temperature(x)
    return drift(T, pull, energy) * sensitivity(T, energy) * slope(x)


# Temperature profile: finite differences against the closed form
n = 4001
grid = np.linspace(-half, half, n)
dx = grid[1] - grid[0]


def solve_heat(coeff):
    source = resistivity * current**2 / kappa_metal
    bands = np.zeros((3, n))
    bands[0, 2:] = 1 / dx**2
    bands[2, :-2] = 1 / dx**2
    bands[1, :] = -2 / dx**2 - 1 / healing**2 + source * coeff
    bands[1, 0] = bands[1, -1] = 1.0
    rhs = np.full(n, -source)
    rhs[0] = rhs[-1] = 0.0
    return solve_banded((1, 1), bands, rhs)


rise_numeric = solve_heat(0.0)
assert np.max(np.abs(rise_numeric - (temperature(grid) - T_end))) < 1e-4 * rise_long
rise_feedback = solve_heat(resist_coeff)[n // 2]

# Hopping model: gain minus loss of each lattice site at unit occupation.
# Rates use the temperature of the link, so no flux exists without a force.
links = np.arange(-half, half, hop)
sites = 0.5 * (links[1:] + links[:-1])


def site_gain(pull, energy):
    T = temperature(links)
    attempt = D0 / hop**2 * np.exp(-energy / (k * T))
    bias = pull * hop / (2 * k * T)
    net = attempt * np.exp(bias) - attempt * np.exp(-bias)
    return net[:-1] - net[1:]


# Tolerance 1e-3 of the peak allows for rounding in differences of near-equal rates
hop_errors = []
for pull, energy in ((force, Ea), (-force, Ea), (force, 0.0)):
    expected = -divergence(sites, pull, energy)
    error = np.max(np.abs(site_gain(pull, energy) - expected)) / np.max(np.abs(expected))
    hop_errors.append(error)
    assert error < 1e-3
gain = site_gain(force, Ea)
gain_reversed = site_gain(-force, Ea)
gain_no_barrier = site_gain(force, 0.0)
cathode_part, anode_part = sites < -0.7 * half, sites > 0.7 * half
assert np.all(gain[cathode_part] < 0) and np.all(gain[anode_part] > 0)
assert np.all(gain_reversed[cathode_part] > 0) and np.all(gain_reversed[anode_part] < 0)
assert np.all(gain_no_barrier[cathode_part] > 0)
assert sites[np.argmin(gain)] < -half + 0.1e-6   # fastest loss at the cathode end

# Rates set by the departure site: a flux without force, with Q* = Ea
site_rate = diffusivity(temperature(sites)) / hop**2
free_drift = hop * (site_rate[:-1] - site_rate[1:])
middle = links[1:-1]
T_mid_links = temperature(middle)
free_expected = -diffusivity(T_mid_links) * Ea * slope(middle) / (k * T_mid_links**2)
assert np.max(np.abs(free_drift - free_expected)) < 1e-5 * np.max(np.abs(free_expected))

# Finite flux ratio against the integrated local divergence
T_mid = float(temperature(0.0))
v_end, v_mid = drift(T_end), drift(T_mid)
ratio = T_end / T_mid * np.exp(Ea / k * (1 / T_end - 1 / T_mid))
loss = quad(divergence, -half, 0.0, epsabs=0, epsrel=1e-10, limit=200)[0]
assert abs(loss - v_end * (ratio - 1)) < 1e-7 * loss

# Crowded two-dimensional current with zero divergence in a unit box
nodes, weights = np.polynomial.legendre.leggauss(30)
nodes, weights = (nodes + 1) / 2, weights / 2


def crowded(x, y):
    return (1 + 0.6 * np.cos(2 * x) * np.cosh(2 * y),
            0.6 * np.sin(2 * x) * np.sinh(2 * y))


def box_outflow(gx, gy):
    def flux(x, y, axis):
        return drift(T_end + gx * x + gy * y) * crowded(x, y)[axis]
    sides = flux(1.0, nodes, 0) - flux(0.0, nodes, 0)
    ends = flux(nodes, 1.0, 1) - flux(nodes, 0.0, 1)
    inflow = weights @ flux(0.0, nodes, 0)
    return weights @ (sides + ends), inflow


X, Y = np.meshgrid(nodes, nodes, indexing="ij")
jx, jy = crowded(X, Y)
crowding = np.max(np.hypot(jx, jy)) / np.min(np.hypot(jx, jy))
out_uniform, in_uniform = box_outflow(0.0, 0.0)
assert crowding > 2 and abs(out_uniform) < 1e-10 * in_uniform
gx, gy = 8.0, 3.0
out_gradient, in_gradient = box_outflow(gx, gy)
T_box = T_end + gx * X + gy * Y
box_source = weights @ (drift(T_box) * sensitivity(T_box) * (gx * jx + gy * jy)) @ weights
assert abs(out_gradient - box_source) < 1e-9 * in_gradient
assert out_gradient > 0.01 * in_gradient

# Thermomigration, sized at the cathode end
T_grid = temperature(grid)
v_thermo = -diffusivity(T_grid) * heat_of_transport * slope(grid) / (k * T_grid**2)
div_thermo = np.gradient(v_thermo, dx, edge_order=2)
flux_share = v_thermo[0] / v_end
div_share = div_thermo[0] / divergence(-half)
div_share_anode = div_thermo[-1] / divergence(half)

# Steady back stress with stress-free ends: linear solve against an integral.
# D is taken as independent of stress. With vacancies at equilibrium it rises
# with tension, which makes the peak much lower and moves it towards the cathode end.
mobility = drift(temperature(0.5 * (grid[1:] + grid[:-1]))) / v_end
stress_slope = force * e / atom_volume
bands = np.zeros((3, n))
bands[1, 0] = bands[1, -1] = 1.0
bands[1, 1:-1] = -(mobility[1:] + mobility[:-1])
bands[0, 2:] = mobility[1:]
bands[2, :-2] = mobility[:-1]
rhs = np.zeros(n)
rhs[1:-1] = -stress_slope * dx * np.diff(mobility)
stress = solve_banded((1, 1), bands, rhs)
peak = int(np.argmax(stress))


def inverse_mobility(x):
    return v_end / drift(temperature(x))


steady = length / (2 * quad(inverse_mobility, -half, 0.0)[0])
stress_integral = stress_slope * quad(
    lambda x: steady * inverse_mobility(x) - 1, -half, grid[peak])[0]
assert grid[peak] < 0
assert abs(stress[peak] - stress_integral) < 1e-3 * stress[peak]
stress_time = healing**2 * k * T_end * e / (diffusivity(T_end) * modulus * atom_volume)

# Heat paths left out of the one-dimensional model
oxide_factor = 1 / (1 + 4 * np.log(2) / np.pi * oxide / width)
heat_flux = resistivity * current**2 * thickness
substrate_rise = heat_flux / (np.pi * kappa_substrate) * (
    width * np.arcsinh(length / width) + length * np.arcsinh(width / length))

hour = 3600.0
S_end = sensitivity(T_end)
print(f"Current density: {current * 1e-10:.1f} MA/cm2")
print(f"Line length, width: {length * 1e6:.0f}, {width * 1e6:.0f} um")
print(f"Metal, oxide thickness: {thickness * 1e9:.0f}, {oxide * 1e9:.0f} nm")
print(f"Metal, oxide conductivity: {kappa_metal:.0f}, {kappa_oxide:.1f} W/(m K)")
print(f"End temperature: {T_end:.0f} K")
print(f"Resistivity: {resistivity * 1e8:.1f} uohm cm; |Z*|: {charge_number:.0f}")
print(f"Activation energy: {Ea:.2f} eV; D0: {D0 * 1e4:.1e} cm2/s")
print(f"Hop length: {hop * 1e9:.3f} nm; atomic volume: {atom_volume * 1e27:.4f} nm3")
print(f"Force on an atom: {force * 1e-6:.4f} eV/um")
print(f"Force x hop / (2kT) at end: {force * hop / (2 * k * T_end):.2e}")
print(f"Thermal healing length: {healing * 1e6:.2f} um")
print(f"Long-line temperature rise: {rise_long:.2f} K")
print(f"Midpoint temperature: {T_mid:.2f} K")
print(f"Temperature slope at cathode end: {slope(-half) * 1e-6:.3f} K/um")
print(f"D at end: {diffusivity(T_end) * 1e4:.2e} cm2/s")
print(f"Ea/(kT) at end: {Ea / (k * T_end):.2f}")
print(f"Ea/(kT^2) at end: {100 * Ea / (k * T_end**2):.3f} %/K")
print(f"1/T at end: {100 / T_end:.3f} %/K")
print(f"S at end, constant force: {100 * S_end:.3f} %/K")
print(f"S at end, constant Z*: {100 * (S_end + resist_coeff):.3f} %/K")
print("x (um) | T (K) | v (nm/h) | dv/dx (%/h)")
for x in np.array([-50, -40, -30, 0, 30, 40, 50]) * 1e-6:
    T = temperature(x)
    print(f"{x * 1e6:.0f} | {T:.2f} | {drift(T) * 1e9 * hour:.2f} | "
          f"{divergence(x) * 100 * hour + 0.0:.4f}")
print(f"Flux ratio, midpoint to end: {ratio:.4f}")
print(f"Net loss of cathode half: {loss * 1e9 * hour:.2f} nm/h")
print(f"Hopping test, largest error / peak: {max(hop_errors):.1e}")
print(f"Crowded box, max/min current density: {crowding:.1f}")
print(f"Box outflow/inflow, uniform T: {abs(out_uniform) / in_uniform:.1e}")
print(f"Box T slopes along x, y: {gx:.0f}, {gy:.0f} K per box side")
print(f"Box outflow/inflow, with T slopes: {out_gradient / in_gradient:.4f}")
print(f"Assumed heat of transport: {heat_of_transport:.2f} eV")
print(f"Thermo/electro flux, cathode end: {flux_share:.3f}")
print(f"Thermo/electro divergence, cathode end: {div_share:.3f}")
print(f"Thermo/electro divergence, anode end: {div_share_anode:.3f}")
print(f"Resistivity slope assumed: {100 * resist_coeff:.2f} %/K")
print(f"Midpoint rise with resistance feedback: {rise_feedback:.2f} K")
print(f"Rise factor from oxide heat spreading, uncapped line: {oxide_factor:.3f}")
print(f"Substrate conductivity assumed: {kappa_substrate:.0f} W/(m K)")
print(f"Substrate warming under line centre: {substrate_rise:.2f} K")
print(f"Grain Ea difference of equal effect: {1000 * k * T_end * np.log(ratio):.2f} meV")
print(f"Confined-line modulus assumed: {modulus * 1e-9:.0f} GPa")
print(f"Back-stress time over healing length: {stress_time / hour:.2f} h")
print(f"Steady peak tension, D independent of stress: {stress[peak] * 1e-6:.1f} MPa")
print(f"Position of peak tension, D independent of stress: {grid[peak] * 1e6:.1f} um")
print("ALL CHECKS PASSED")
```

Output:

```
Current density: 2.0 MA/cm2
Line length, width: 100, 5 um
Metal, oxide thickness: 500, 1000 nm
Metal, oxide conductivity: 200, 1.3 W/(m K)
End temperature: 473 K
Resistivity: 5.0 uohm cm; |Z*|: 5
Activation energy: 0.60 eV; D0: 3.0e-06 cm2/s
Hop length: 0.286 nm; atomic volume: 0.0166 nm3
Force on an atom: 0.0050 eV/um
Force x hop / (2kT) at end: 1.75e-05
Thermal healing length: 8.77 um
Long-line temperature rise: 7.69 K
Midpoint temperature: 480.64 K
Temperature slope at cathode end: 0.877 K/um
D at end: 1.21e-12 cm2/s
Ea/(kT) at end: 14.72
Ea/(kT^2) at end: 3.112 %/K
1/T at end: 0.211 %/K
S at end, constant force: 2.901 %/K
S at end, constant Z*: 3.131 %/K
x (um) | T (K) | v (nm/h) | dv/dx (%/h)
-50 | 473.00 | 53.61 | 0.1364
-40 | 478.23 | 62.28 | 0.0495
-30 | 479.90 | 65.30 | 0.0165
0 | 480.64 | 66.66 | 0.0000
30 | 479.90 | 65.30 | -0.0165
40 | 478.23 | 62.28 | -0.0495
50 | 473.00 | 53.61 | -0.1364
Flux ratio, midpoint to end: 1.2436
Net loss of cathode half: 13.06 nm/h
Hopping test, largest error / peak: 2.8e-05
Crowded box, max/min current density: 4.3
Box outflow/inflow, uniform T: 1.3e-15
Box T slopes along x, y: 8, 3 K per box side
Box outflow/inflow, with T slopes: 0.2060
Assumed heat of transport: 0.10 eV
Thermo/electro flux, cathode end: -0.037
Thermo/electro divergence, cathode end: 0.132
Thermo/electro divergence, anode end: -0.132
Resistivity slope assumed: 0.23 %/K
Midpoint rise with resistance feedback: 7.78 K
Rise factor from oxide heat spreading, uncapped line: 0.850
Substrate conductivity assumed: 90 W/(m K)
Substrate warming under line centre: 0.83 K
Grain Ea difference of equal effect: 8.89 meV
Confined-line modulus assumed: 50 GPa
Back-stress time over healing length: 1.39 h
Steady peak tension, D independent of stress: 49.5 MPa
Position of peak tension, D independent of stress: -35.1 um
ALL CHECKS PASSED
```
